**Gate impedance of a MOSFET channel at zero drain bias**

With source and drain at ac ground, the gate impedance is Z = q coth(q)/(jωC) with q² = jωRC/4, and its low-frequency series resistance is R/12. Here R is the source-to-drain channel resistance, C the gate-to-channel capacitance and ω the angular frequency. The program asserts that a discrete RC ladder, solved by nodal analysis, reproduces the closed form, the next two expansion terms, the linear current profile and the power balance. It also asserts the low-frequency results for an open drain (R/3), for equal end resistances and for a parallel capacitance. A separate time integration of the nonlinear continuity equation is asserted to agree within 0.3 percent with (C_gc/C_gg)² R/12, where C_gg is the total gate capacitance and C_gc the part imaged in the channel. The output shows 188.63 Ω simulated against 188.58 Ω predicted at 2 V, and 3113.65 Ω against 3112.82 Ω at 0.90 V. The remaining lines size effects outside the ideal line for a silicon device with a TiN gate, among them overlap capacitance, end resistance, electrode resistance and tunnelling.

## Numerical check

```python
"""Gate impedance of a MOSFET channel at zero drain bias.
Result under test: with source and drain at ac ground,
    Z = q*coth(q)/(j*w*C),  q^2 = j*w*R*C/4,
    Z -> 1/(j*w*C) + R/12 at low frequency,
R = end-to-end channel resistance, C = gate-to-channel capacitance,
w = angular frequency. If only C_gc of the total gate capacitance C_gg
images in the channel, the resistance is (C_gc/C_gg)^2 * R/12.
Independent roads: a discrete RC ladder, and time integration of the
nonlinear continuity equation of an inversion sheet. SI units inside."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import odeint, quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq


def line_impedance(w, R=1.0, C=1.0):
    q = np.sqrt(1j * w * R * C) / 2
    return q / np.tanh(q) / (1j * w * C)


def ladder(w, cells=2000, r_source=0.0, r_drain=0.0, c_parallel=0.0):
    """Nodal analysis of a ladder with total R = C = 1 and gate voltage 1."""
    g = np.full(cells + 1, float(cells))
    g[0] = 1 / (0.5 / cells + r_source)
    g[-1] = 1 / (0.5 / cells + r_drain)
    y = 1j * w / cells
    bands = np.zeros((3, cells), complex)
    bands[0, 1:] = -g[1:-1]
    bands[1] = g[:-1] + g[1:] + y
    bands[2, :-1] = -g[1:-1]
    v = solve_banded((1, 1), bands, np.full(cells, y))
    gate_current = y * np.sum(1 - v) + 1j * w * c_parallel
    drop = -np.diff(np.concatenate(([0], v, [0])))
    power = np.sum(g * abs(drop) ** 2)
    return (1 / gate_current, power / abs(gate_current) ** 2,
            g * drop / gate_current, v)


# Closed form against the ladder, from low to high frequency
worst = 0.0
for w in (0.1, 1.0, 10.0, 30.0):
    z_ladder, loss, _, _ = ladder(w)
    z_line = line_impedance(w)
    worst = max(worst, abs(z_ladder.real / z_line.real - 1),
                abs(z_ladder.imag / z_line.imag - 1))
    assert abs(loss / z_ladder.real - 1) < 1e-6
assert worst < 1e-3

# Low-frequency limit, current profile and mid-channel voltage
w_low = 0.01
z_low, _, profile, v_low = ladder(w_low)
faces = np.linspace(0, 1, 2001)
r_factor = z_low.real
assert abs(r_factor * 12 - 1) < 1e-4
assert np.max(abs(profile - (faces - 0.5))) < 1e-3
mid_factor = np.max(abs(v_low)) / w_low
assert abs(mid_factor * 8 - 1) < 1e-3

# Next terms of the expansion, read from the ladder at w*R*C = 1
z_one = ladder(1.0)[0]
assert abs((1 - 12 * z_one.real) * 2520 - 1) < 0.01
assert abs(-(z_one.imag + 1) * 720 - 1) < 0.01

# Other terminations and a parallel capacitance
r_open = ladder(w_low, r_drain=np.inf)[0].real
assert abs(r_open * 3 - 1) < 1e-3
r_ends = ladder(w_low, r_source=0.1, r_drain=0.1)[0].real
assert abs(r_ends / (1 / 12 + 0.1 / 2) - 1) < 1e-3
r_par = ladder(w_low, c_parallel=0.25)[0].real
assert abs(r_par * 12 * 1.25 ** 2 - 1) < 1e-3

# Example: silicon n-channel device with TiN gate, rough typical values
q_e, hbar, m_e = sc.e, sc.hbar, sc.m_e
T = 300.0
length, width, t_ox = 1e-6, 2e-6, 5e-9
acceptors, n_intrinsic = 1e23, 1e16
mobility = 300e-4
V_bias, V_moderate = 2.0, 0.9
work_function, affinity, gap = 4.6, 4.05, 1.12
m_light, m_heavy = 0.19, 0.916        # silicon masses in units of m_e
subband_energy = 0.1                  # eV above the surface band edge
eps_ox, eps_si = 3.9 * sc.epsilon_0, 11.7 * sc.epsilon_0
phi_t = sc.k * T / q_e
phi_f = phi_t * np.log(acceptors / n_intrinsic)
V_fb = work_function - (affinity + gap / 2 + phi_f)
c_ox = eps_ox / t_ox
gamma = np.sqrt(2 * q_e * eps_si * acceptors) / c_ox
area = length * width
# Two-valley subband: states within kT per area, and as a voltage on c_ox
states = 2 * m_light * m_e * sc.k * T / (np.pi * hbar ** 2)
n_scale = q_e * states / c_ox
psi_edge = gap / 2 + phi_f + subband_energy


def equilibrium(V_gate, V_channel=0.0):
    """Surface potential, inversion charge/c_ox, gate charge/c_ox (volts)."""
    drive = V_gate - V_fb

    def balance(psi):
        filling = (psi - V_channel - psi_edge) / phi_t
        sheet = n_scale * np.logaddexp(0, filling)
        return drive - psi - gamma * np.sqrt(psi) - sheet
    psi = brentq(balance, 1e-6, drive, xtol=1e-14, rtol=1e-14)
    return psi, drive - psi - gamma * np.sqrt(psi), drive - psi


def channel_parameters(V_gate):
    """Channel resistance, C_gg, C_gc, and C_gc seen from the gate side."""
    h = 1e-4
    n = equilibrium(V_gate)[1]
    R = length / (width * mobility * c_ox * n)
    up, down = equilibrium(V_gate + h), equilibrium(V_gate - h)
    C_gg = area * c_ox * (up[2] - down[2]) / (2 * h)
    C_gc = area * c_ox * (up[1] - down[1]) / (2 * h)
    high, low = equilibrium(V_gate, h), equilibrium(V_gate, -h)
    C_reverse = -area * c_ox * (high[2] - low[2]) / (2 * h)
    return R, C_gg, C_gc, C_reverse


def time_domain_impedance(V_gate, omega, cells, amplitude=1e-3):
    """Integrate the nonlinear continuity equation, take the fundamental."""
    h = 1 / cells
    spacing = np.full(cells + 1, h)
    spacing[[0, -1]] = h / 2

    def potentials(n, drive):
        root = -gamma / 2 + np.sqrt(gamma ** 2 / 4 + drive - n)
        psi = root ** 2
        return psi, psi - psi_edge - phi_t * np.log(np.expm1(n / n_scale))

    def rate(n, phase):
        drive = V_gate - V_fb + amplitude * np.sin(phase)
        V = potentials(n, drive)[1]
        V_all = np.concatenate(([0.0], V, [0.0]))
        n_face = np.concatenate(([n[0]], (n[1:] + n[:-1]) / 2, [n[-1]]))
        current = -n_face * np.diff(V_all) / spacing
        return mobility / length ** 2 * np.diff(current) / h / omega

    phase = np.linspace(0, 4 * np.pi, 257)
    start = np.full(cells, equilibrium(V_gate)[1])
    n_t = odeint(rate, start, phase, rtol=1e-10, atol=1e-12,
                 ml=1, mu=1, mxstep=20000)
    phase, n_t = phase[128:256], n_t[128:256]
    drive = V_gate - V_fb + amplitude * np.sin(phase)
    psi = potentials(n_t, drive[:, None])[0]
    charge = area * c_ox * np.mean(drive[:, None] - psi, axis=1)
    wave = np.exp(-1j * phase)
    Q1 = 2 * np.mean((charge - charge.mean()) * wave)
    V1 = 2 * np.mean(amplitude * np.sin(phase) * wave)
    return V1 / (1j * omega * Q1)


comparison = []
reciprocity = 0.0
for V_gate in (V_bias, V_moderate):
    R_v, Cgg_v, Cgc_v, Creverse_v = channel_parameters(V_gate)
    reciprocity = max(reciprocity, abs(Creverse_v / Cgc_v - 1))
    assert reciprocity < 1e-4
    omega_v = 0.2 / (R_v * Cgc_v)
    simulated = time_domain_impedance(V_gate, omega_v, 80).real
    coarse = time_domain_impedance(V_gate, omega_v, 40).real
    predicted = (Cgc_v / Cgg_v) ** 2 * R_v / 12
    assert abs(simulated / predicted - 1) < 3e-3
    assert abs(coarse / simulated - 1) < 3e-3
    comparison.append((V_gate, R_v / 12, (Cgc_v / Cgg_v) ** 2, predicted,
                       simulated, 100 * (coarse / simulated - 1)))

R, C_gg, C_gc, _ = channel_parameters(V_bias)
psi_s, n_volt, V_ox = equilibrium(V_bias)
n_sheet = c_ox * n_volt / q_e
tau = R * C_gc
f_test = 1e9
w_test = 2 * np.pi * f_test
Z_test = line_impedance(w_test, R, C_gc)
x_drop = brentq(lambda x: 12 * line_impedance(x).real - 0.9, 1, 60)
f_drop = x_drop / (2 * np.pi * tau)

# Neglected effects, from rough typical inputs
overlap_per_width = 0.3e-9            # F/m at each end
end_resistance_width = 200e-6         # ohm*m at each end
tin_resistivity, tin_thickness = 1e-6, 50e-9
C_overlap = 2 * overlap_per_width * width
overlap_factor = (C_gc / (C_gg + C_overlap)) ** 2
R_end = end_resistance_width / width
tin_sheet = tin_resistivity / tin_thickness
R_electrode = tin_sheet * width / (3 * length)

barrier, m_ox = 3.1, 0.4 * m_e


def tunnel_exponent(V):
    k0 = np.sqrt(2 * m_ox * q_e) / hbar
    return (4 / 3 * k0 * t_ox / V
            * (barrier ** 1.5 - (barrier - V) ** 1.5))


def tunnel_density(V):
    """WKB estimate for a trapezoidal barrier, A/m^2."""
    prefactor = q_e ** 2 * m_e / (8 * np.pi * sc.h * barrier * m_ox)
    shape = (1 - np.sqrt(1 - V / barrier)) ** 2
    return prefactor * (V / t_ox) ** 2 / shape * np.exp(-tunnel_exponent(V))


action = quad(lambda s: 2 * t_ox * np.sqrt(
    2 * m_ox * q_e * (barrier - V_ox * s)) / hbar, 0, 1)[0]
assert abs(action / tunnel_exponent(V_ox) - 1) < 1e-8
J_tunnel = tunnel_density(V_ox)
G_tunnel = area * (tunnel_density(V_ox + 1e-3)
                   - tunnel_density(V_ox - 1e-3)) / 2e-3
f_leak = np.sqrt(G_tunnel / (R / 12)) / (2 * np.pi * C_gc)
w_leak = 2 * np.pi * f_leak
Z_leaky = 1 / (G_tunnel + 1 / line_impedance(w_leak, R, C_gc))
assert abs(Z_leaky.real / (R / 6) - 1) < 1e-2

# Quantum displacement of the sheet (variational) and higher subbands
n_depletion = c_ox * gamma * np.sqrt(psi_s) / q_e
b = (12 * m_heavy * m_e * q_e ** 2 * (n_depletion + 11 / 32 * n_sheet)
     / (eps_si * hbar ** 2)) ** (1 / 3)
centroid = 3 / b
extra_oxide = centroid * eps_ox / eps_si
mean_field = q_e * (n_depletion + n_sheet / 2) / eps_si


def triangular_level(mass):
    """Lowest level of a triangular well at the mean field, in eV."""
    scale = (hbar * q_e * mean_field) ** 2 / (2 * mass * m_e)
    return 2.33811 * scale ** (1 / 3) / q_e


level_low, level_high = triangular_level(m_heavy), triangular_level(m_light)
fermi = psi_s - psi_edge
density_ratio = 4 * np.sqrt(m_light * m_heavy) / (2 * m_light)
upper_ratio = (density_ratio
               * np.logaddexp(0, (fermi - level_high + level_low) / phi_t)
               / np.logaddexp(0, fermi / phi_t))
c_quantum = q_e * states / phi_t * (-np.expm1(-n_sheet / states))
relaxation = mobility * m_light * m_e / q_e

print(f"ladder: Re Z/R at wRC=0.01: {r_factor:.6f} (1/12={1/12:.6f})")
print(f"ladder: drain open, Re Z/R: {r_open:.5f}")
print(f"ladder: 0.1 R at each end, Re Z/R: {r_ends:.5f}")
print(f"ladder: parallel 0.25 C, Re Z/R: {r_par:.5f}")
print(f"ladder: mid-channel |v/vg|/(wRC): {mid_factor:.5f}")
print(f"ladder vs closed form, largest rel. error: {worst:.1e}")
for w in (1.0, 10.0, 30.0):
    print(f"closed form: 12 Re Z/R at wRC={w:.0f}: "
          f"{12*line_impedance(w).real:.5f}")
print(f"L, W: {length*1e6:.1f}, {width*1e6:.1f} um; "
      f"oxide: {t_ox*1e9:.1f} nm; T: {T:.0f} K")
print(f"acceptors: {acceptors*1e-6:.1e} cm^-3; "
      f"n_i: {n_intrinsic*1e-6:.1e} cm^-3")
print(f"mobility: {mobility*1e4:.0f} cm2/Vs; gate bias: {V_bias:.2f} V")
print(f"TiN work function: {work_function:.2f} eV; "
      f"Si affinity, gap: {affinity:.2f}, {gap:.2f} eV")
print(f"subband: {subband_energy:.2f} eV above band edge; "
      f"in-plane mass {m_light:.2f} m_e, 2 valleys")
print(f"thermal voltage: {phi_t*1e3:.2f} mV; phi_F: {phi_f:.4f} V")
print(f"flat-band voltage: {V_fb:.4f} V; body factor: {gamma:.4f} V^0.5")
print(f"oxide capacitance: {c_ox*100:.4f} uF/cm2")
print(f"surface potential: {psi_s:.4f} V; oxide voltage: {V_ox:.4f} V")
print(f"inversion charge: {c_ox*n_volt*100:.4f} uC/cm2; "
      f"density: {n_sheet*1e-4:.3e} cm^-2")
print(f"channel resistance R: {R:.1f} ohm; R/12: {R/12:.2f} ohm")
print(f"C_gc: {C_gc*1e15:.3f} fF; C_gg: {C_gg*1e15:.3f} fF")
print(f"reciprocity of C_gc, largest rel. error: {reciprocity:.1e}")
print(f"R*C_gc: {tau*1e12:.2f} ps")
print(f"at {f_test*1e-9:.1f} GHz: wRC = {w_test*tau:.4f}")
print(f"  Re Z: {Z_test.real:.2f} ohm; Im Z: {Z_test.imag:.1f} ohm")
print(f"  mid-channel |v/vg|, low-frequency law: {w_test*tau/8:.4f}")
print(f"Re Z down 10% at wRC = {x_drop:.2f}, f = {f_drop*1e-9:.1f} GHz")
for V_gate, bare, factor, predicted, simulated, shift in comparison:
    print(f"time domain, gate {V_gate:.2f} V, wRC = 0.2:")
    print(f"  R/12: {bare:.2f} ohm; (C_gc/C_gg)^2: {factor:.4f}")
    print(f"  predicted: {predicted:.2f} ohm; "
          f"simulated: {simulated:.2f} ohm")
    print(f"  shift, 40 against 80 cells: {shift:.3f} %")
print(f"overlap input: {overlap_per_width*1e9:.2f} fF/um per end; "
      f"total {C_overlap*1e15:.2f} fF")
print(f"  (C_gc/C_total)^2: {overlap_factor:.4f}; "
      f"resistance: {overlap_factor*R/12:.1f} ohm")
print(f"end resistance input: {end_resistance_width*1e6:.0f} ohm um")
print(f"  R_s: {R_end:.0f} ohm per end; adds R_s/2: {R_end/2:.1f} ohm")
print(f"TiN input: {tin_resistivity*1e8:.0f} uohm cm, "
      f"{tin_thickness*1e9:.0f} nm; sheet {tin_sheet:.1f} ohm")
print(f"  electrode fed at one end adds: {R_electrode:.1f} ohm")
print(f"oxide field: {V_ox/t_ox*1e-8:.2f} MV/cm")
print(f"tunnel inputs: barrier {barrier:.1f} eV, "
      f"mass {m_ox/m_e:.2f} m_e")
print(f"  current density: {J_tunnel*1e-4:.1e} A/cm2; "
      f"G: {G_tunnel:.1e} S")
print(f"  leakage term equals R/12 at f = {f_leak:.1e} Hz")
print(f"quantum centroid: {centroid*1e9:.2f} nm; "
      f"as oxide: {extra_oxide*1e9:.2f} nm")
print(f"  capacitance loss: "
      f"{100*extra_oxide/(t_ox+extra_oxide):.1f} %")
print(f"Fermi level above subband: {fermi*1e3:.0f} meV; "
      f"c_ox/c_quantum: {100*c_ox/c_quantum:.1f} %")
print(f"triangular-well levels, two ladders: "
      f"{level_low:.3f}, {level_high:.3f} eV")
print(f"  upper/lower occupation: {upper_ratio:.2f}; "
      f"charge change about {100*upper_ratio*c_ox/c_quantum:.1f} %")
print(f"carrier inertia, w*tau_m at {f_test*1e-9:.1f} GHz: "
      f"{w_test*relaxation:.1e}")
print("PASS")
```

Output:

```
ladder: Re Z/R at wRC=0.01: 0.083333 (1/12=0.083333)
ladder: drain open, Re Z/R: 0.33333
ladder: 0.1 R at each end, Re Z/R: 0.13333
ladder: parallel 0.25 C, Re Z/R: 0.05333
ladder: mid-channel |v/vg|/(wRC): 0.12500
ladder vs closed form, largest rel. error: 9.1e-07
closed form: 12 Re Z/R at wRC=1: 0.99960
closed form: 12 Re Z/R at wRC=10: 0.96267
closed form: 12 Re Z/R at wRC=30: 0.77156
L, W: 1.0, 2.0 um; oxide: 5.0 nm; T: 300 K
acceptors: 1.0e+17 cm^-3; n_i: 1.0e+10 cm^-3
mobility: 300 cm2/Vs; gate bias: 2.00 V
TiN work function: 4.60 eV; Si affinity, gap: 4.05, 1.12 eV
subband: 0.10 eV above band edge; in-plane mass 0.19 m_e, 2 valleys
thermal voltage: 25.85 mV; phi_F: 0.4167 V
flat-band voltage: -0.4267 V; body factor: 0.2638 V^0.5
oxide capacitance: 0.6906 uF/cm2
surface potential: 1.0950 V; oxide voltage: 1.3317 V
inversion charge: 0.7290 uC/cm2; density: 4.550e+12 cm^-2
channel resistance R: 2286.1 ohm; R/12: 190.51 ohm
C_gc: 13.210 fF; C_gg: 13.277 fF
reciprocity of C_gc, largest rel. error: 2.0e-08
R*C_gc: 30.20 ps
at 1.0 GHz: wRC = 0.1897
  Re Z: 190.51 ohm; Im Z: -12048.9 ohm
  mid-channel |v/vg|, low-frequency law: 0.0237
Re Z down 10% at wRC = 17.31, f = 91.2 GHz
time domain, gate 2.00 V, wRC = 0.2:
  R/12: 190.51 ohm; (C_gc/C_gg)^2: 0.9899
  predicted: 188.58 ohm; simulated: 188.63 ohm
  shift, 40 against 80 cells: 0.094 %
time domain, gate 0.90 V, wRC = 0.2:
  R/12: 3504.76 ohm; (C_gc/C_gg)^2: 0.8882
  predicted: 3112.82 ohm; simulated: 3113.65 ohm
  shift, 40 against 80 cells: 0.094 %
overlap input: 0.30 fF/um per end; total 1.20 fF
  (C_gc/C_total)^2: 0.8326; resistance: 158.6 ohm
end resistance input: 200 ohm um
  R_s: 100 ohm per end; adds R_s/2: 50.0 ohm
TiN input: 100 uohm cm, 50 nm; sheet 20.0 ohm
  electrode fed at one end adds: 13.3 ohm
oxide field: 2.66 MV/cm
tunnel inputs: barrier 3.1 eV, mass 0.40 m_e
  current density: 1.9e-14 A/cm2; G: 2.0e-21 S
  leakage term equals R/12 at f = 3.9e+01 Hz
quantum centroid: 1.64 nm; as oxide: 0.55 nm
  capacitance loss: 9.8 %
Fermi level above subband: 18 meV; c_ox/c_quantum: 4.1 %
triangular-well levels, two ladders: 0.115, 0.195 eV
  upper/lower occupation: 0.36; charge change about 1.4 %
carrier inertia, w*tau_m at 1.0 GHz: 2.0e-04
PASS
```
